# Magnetisation-current correction to the thermal Hall and Nernst coefficients

Without time-reversal symmetry, particle and heat currents can circulate in equilibrium. The potential that represents a temperature gradient changes both the state and the current operators. The change of the state gives the Kubo term, and the change of the operators gives a magnetisation term. Both are derived below for independent electrons, and their sum is reduced to an energy integral over the Hall conductivity.

## 1. Premises and conventions

**P1.** Independent spinless electrons of charge $-e$, with $e>0$, hop on a two-dimensional lattice. The one-particle Hamiltonian $H$ is periodic, has finite range and has finitely many orbitals per cell. Its bands $E_n(\mathbf k)$ do not touch.

**P2.** Orbital $a$ sits at $\mathbf r_a$. With the projector $N_a=|a\rangle\langle a|$, the position operator is $\mathbf r=\sum_a\mathbf r_aN_a$. Hence $[x,y]=0$.

**P3.** The sample is a square of area $A$ with open edges. The reference state is equilibrium at temperature $T>0$ and chemical potential $\mu$. Write

$$K=H-\mu,\qquad f(\xi)=\frac1{e^{\xi/k_BT}+1},\qquad \langle O\rangle=\mathrm{Tr}\,f(K)\,O .$$

All operators are one-particle matrices, $\xi$ denotes an eigenvalue of $K$, and $\{\,,\}$ is the anticommutator.

**P4.** Transport currents are linear in the gradients of the applied potentials, of the temperature and of the chemical potential. They vanish in equilibrium.

**P5.** Potentials are switched on as $e^{\eta t}$. The response is first linearised, then $A\to\infty$, then $\eta\to0^+$. This order is taken to define the response to the potentials at uniform $T$ and $\mu$.

The transport densities of charge current and heat current define the coefficients:

$$\mathbf j=\sigma\,\boldsymbol{\mathcal E}-\alpha\,\nabla T,\qquad \mathbf j_Q=\Pi\,\boldsymbol{\mathcal E}-\kappa\,\nabla T .$$

Here $\boldsymbol{\mathcal E}=-\nabla\phi+\nabla\mu/e$ is the electrochemical field and $\phi$ the electrostatic potential. The subscript $xy$ denotes the Hall part of a tensor, that is, half the difference of its $xy$ and $yx$ elements. The Nernst coefficient is the thermoelectric conductivity $\alpha_{xy}$. The thermal Hall coefficient $\kappa_{xy}$ is taken at $\boldsymbol{\mathcal E}=0$. All are sheet quantities.

## 2. Currents and magnetisations

The particle number on orbital $a$ is $N_a$. Define the heat on it as $Q_a=\tfrac12\{K,N_a\}$, so that $\sum_aQ_a=K$. The Heisenberg equations take the form of continuity equations,

$$\dot N_a=\sum_bI^0_{ab},\qquad \dot Q_a=\sum_bI^1_{ab},$$

with the currents from $b$ to $a$

$$I^0_{ab}=\frac i\hbar\,(N_bKN_a-N_aKN_b),\qquad I^1_{ab}=\frac i\hbar\,[Q_b,Q_a].\tag{1}$$

Both are antisymmetric in $a,b$. The index $s=0$ labels particles and $s=1$ labels heat.

Introduce the first moments of the two densities,

$$\mathbf P_0=\mathbf r,\qquad \mathbf P_1=\sum_a\mathbf r_aQ_a=\tfrac12\{K,\mathbf r\},$$

with components $\mathbf P_s=(X_s,Y_s)$. The total currents are their time derivatives, $\mathbf J_s=(i/\hbar)[K,\mathbf P_s]$:

$$\mathbf J_0=\mathbf v=\frac i\hbar[K,\mathbf r],\qquad \mathbf J_1=\tfrac12\{K,\mathbf v\}.\tag{2}$$

In terms of bonds, $\mathbf J_s=\sum_a\mathbf r_a\sum_bI^s_{ab}$. A circulating current has $\sum_bI^s_{ab}=0$ on every orbital and drops out of this sum. The transport current density is therefore identified with the total current of the whole sample, edges included, divided by $A$.

The magnetisation of a current pattern is its moment $\tfrac12\int\mathbf r\times\mathbf j\,d^2r$ per area. A straight bond from $b$ to $a$ contributes $\tfrac12\,\mathbf r_b\times\mathbf r_a$ times its current. A double sum counts each bond twice, so

$$M_s=\frac1{4A}\sum_{a,b}(x_by_a-y_bx_a)\,\langle I^s_{ab}\rangle .$$

Write $M_N=M_0$ and $M_Q=M_1$. Insert (1) and carry out the sums over $a$ and $b$:

$$M_N=\frac i{2\hbar A}\langle xKy-yKx\rangle=\frac1{4A}\big\langle\{x,v_y\}-\{y,v_x\}\big\rangle,\tag{3}$$

$$M_Q=\frac i{2\hbar A}\big\langle[X_1,Y_1]\big\rangle .\tag{4}$$

The second form of (3) follows by commuting $K$ to the right, then to the left, and averaging. The magnetisation of the charge current is $-eM_N$.

For any function $g$, cyclicity of the trace gives $\mathrm{Tr}\,g(K)[K,xy]=0$. Since $(i/\hbar)[K,xy]=\tfrac12\{x,v_y\}+\tfrac12\{y,v_x\}$,

$$\mathrm{Tr}\,g(K)\{x,v_y\}=-\mathrm{Tr}\,g(K)\{y,v_x\}.\tag{5}$$

With $g=f$, equation (3) becomes

$$M_N=-\frac1{2A}\,\mathrm{Tr}\,f(K)\{y,v_x\}.\tag{6}$$

## 3. Mechanical forces for statistical gradients

Couple a potential energy $U=-e\phi$ to the particle density and a dimensionless potential $\psi$ (Luttinger's potential) to the heat density:

$$K_F=K+\sum_a\,(U_aN_a+\psi_aQ_a).$$

For static potentials the equilibrium weight contains $K_F/k_BT$. To first order this is the weight of a system with local temperature $T(1-\psi)$ and local chemical potential $\mu-U$. In equilibrium, therefore, $\nabla T/T=-\nabla\psi$ and $\nabla\mu=-\nabla U$.

By P4 the transport currents vanish in every such state. They must then depend on the gradients through the two combinations

$$\mathbf F_0=-\nabla(U+\mu)=-e\boldsymbol{\mathcal E},\qquad \mathbf F_1=-\nabla\psi-\frac{\nabla T}T .$$

The response to $-\nabla T/T$ thus equals the response to $-\nabla\psi$, which Hamiltonian dynamics determines.

Take uniform forces along $y$, with $U=-F_0y$ and $\psi=-F_1y$. Then

$$K_F=K-e^{\eta t}\sum_{s'}F_{s'}Y_{s'} .$$

Define $L_{ss'}$ as the Hall part of the coefficient of $F_{s'}$ in the mean of $J^x_s/A$ at $t=0$. The charge current is $-e$ times the particle current, so

$$\sigma_{xy}=e^2L_{00},\quad \alpha_{xy}=-\frac eTL_{01},\quad \Pi_{xy}=-eL_{10},\quad \kappa_{xy}=\frac{L_{11}}T .\tag{7}$$

## 4. The magnetisation term

In the perturbed system the heat on orbital $a$ is $(1+\psi_a)Q_a+U_aN_a$. Its first moment is $X_1+\delta X_1$, with $\delta X_1$ of first order in the forces, while $\delta X_0=0$. The current operator is the commutator of this moment with the perturbed Hamiltonian:

$$\frac i\hbar[K_F,X_s+\delta X_s]=J^x_s+\frac i\hbar[K,\delta X_s]+\frac i\hbar\sum_{s'}F_{s'}[X_s,Y_{s'}]+O(F^2).$$

The one-particle density matrix is $f(K)+\delta\rho$. Any commutator with $K$ has zero equilibrium mean, which removes $\langle J^x_s\rangle$ and the term in $\delta X_s$. Two first-order terms remain:

$$L_{ss'}=L^K_{ss'}+\frac i{\hbar A}\big\langle[X_s,Y_{s'}]\big\rangle .$$

The Kubo term $L^K_{ss'}$ comes from $\mathrm{Tr}\,\delta\rho\,J^x_s/A$. The second term comes from the change of the current operator.

Evaluate the four commutators. From P2 and (2),

$$[X_0,Y_0]=0,\qquad \frac i\hbar[X_0,Y_1]=-\tfrac12\{y,v_x\},\qquad \frac i\hbar[X_1,Y_0]=\tfrac12\{x,v_y\}.$$

By (5) and (6), each of the last two has the mean $AM_N$. By (4), the fourth has the mean $2AM_Q$. All change sign under $x\leftrightarrow y$, so they belong to the Hall part. Hence

$$L_{00}=L^K_{00},\qquad L_{01}=L^K_{01}+M_N,\qquad L_{10}=L^K_{10}+M_N,\qquad L_{11}=L^K_{11}+2M_Q .$$

With (7),

$$\boxed{\;\alpha_{xy}=\alpha^K_{xy}-\frac{eM_N}T,\qquad \kappa_{xy}=\kappa^K_{xy}+\frac{2M_Q}T\;}\tag{8}$$

and $\sigma_{xy}$ has no correction. The factor 2 can be read from (1): $I^1_{ab}$ is bilinear in the heat density, so $\psi$ multiplies it by $(1+\psi_a)(1+\psi_b)$.

For later use, expand (4). The rule $[\{K,x\},Y_1]=\{K,[x,Y_1]\}+\{x,[K,Y_1]\}$ gives

$$\frac i\hbar[X_1,Y_1]=-\tfrac14\{K,\{y,v_x\}\}+\tfrac14\{x,\{K,v_y\}\}.$$

Multiplying out shows that $\{x,\{K,v_y\}\}=\{K,\{x,v_y\}\}+[[x,K],v_y]$, and $[x,K]=i\hbar v_x$. Therefore

$$\frac i\hbar[X_1,Y_1]=\tfrac14\big\{K,\{x,v_y\}-\{y,v_x\}\big\}+\frac{i\hbar}4[v_x,v_y].$$

Take the mean and apply (5) with $g(\xi)=\xi f(\xi)$:

$$2M_Q=-\frac1A\,\mathrm{Tr}\,Kf(K)\{y,v_x\}+\frac{i\hbar}{4A}\,\mathrm{Tr}\,f(K)[v_x,v_y].\tag{9}$$

## 5. The bulk limit

Let $G(z)=(z-K)^{-1}$. Let $\Gamma$ be a counter-clockwise contour around the whole energy range of the bands, inside the strip $|\mathrm{Im}\,z|<\pi k_BT$ where $f$ is analytic. For $w$ analytic in this strip,

$$w(K)=\oint_\Gamma\frac{dz}{2\pi i}\,w(z)\,G(z).$$

For finite-range $K$ and $z$ at a fixed distance from the spectrum, the elements of $G$ decay exponentially with distance (Combes–Thomas bound). Those of $e^{-iKt/\hbar}$ do so beyond a distance proportional to $t$.

Consider a product of such factors with finite-range periodic operators, for example $\mathbf J_s$. Away from the edge its diagonal elements approach those of the infinite lattice. The edge contributes $O(\sqrt A)$ to the trace, and so

$$\frac1A\mathrm{Tr}\;\longrightarrow\;\int_{\mathbf k}\mathrm{tr},\qquad \int_{\mathbf k}\equiv\int_{\rm BZ}\frac{d^2k}{(2\pi)^2},\tag{10}$$

where $\mathrm{tr}$ runs over the bands. The argument does not cover a trace with a bare factor $\mathbf r$. That factor is of order $\sqrt A$ at the edge and raises the edge contribution to order $A$. Position operators must be eliminated before (10) is used.

Build the Bloch states with the phases $e^{i\mathbf k\cdot\mathbf r_a}$, and let $|u_n\rangle$ be the eigenvectors of the Bloch matrix $H(\mathbf k)$. Then $\hbar\mathbf v_{nm}=\langle u_n|\nabla_{\mathbf k}H|u_m\rangle$. Abbreviate

$$\xi_n=E_n-\mu,\qquad f_n=f(\xi_n),\qquad \Delta_{nm}=\xi_n-\xi_m,\qquad \bar\xi_{nm}=\tfrac12(\xi_n+\xi_m).$$

By (2), $(\mathbf J_s)_{nm}=\bar\xi_{nm}^{\,s}\,\mathbf v_{nm}$. For $n\ne m$ define

$$\Omega_{nm}=-\frac{2\hbar^2\,\mathrm{Im}\,(v^x_{nm}v^y_{mn})}{\Delta_{nm}^2}=-\Omega_{mn},\qquad \Omega_n=\sum_{m\ne n}\Omega_{nm}.\tag{11}$$

First-order perturbation theory gives $\langle u_m|\nabla_{\mathbf k}u_n\rangle=\hbar\mathbf v_{mn}/\Delta_{nm}$. Hence $\Omega_n=-2\,\mathrm{Im}\langle\partial_{k_x}u_n|\partial_{k_y}u_n\rangle$, the Berry curvature of the connection $i\langle u_n|\nabla_{\mathbf k}u_n\rangle$.

## 6. The Kubo term

Linearise $\dot\rho=-(i/\hbar)[K_F,\rho]$ for a single force $F_{s'}$, with $\delta\rho\propto e^{\eta t}$:

$$\eta\,\delta\rho+\frac i\hbar[K,\delta\rho]=F_{s'}B,\qquad B=\frac i\hbar[Y_{s'},f(K)].$$

The solution at $t=0$ is

$$\delta\rho=F_{s'}\int_0^\infty dt\;e^{-\eta t}\,e^{-iKt/\hbar}\,B\,e^{iKt/\hbar}.$$

From $[Y_{s'},G]=G[Y_{s'},K]G$ and (2),

$$B=-\oint_\Gamma\frac{dz}{2\pi i}\,f(z)\,G\,J^y_{s'}\,G .$$

No position operator is left, and $\eta>0$ cuts off the time integral, so (10) applies. In the Bloch basis the contour integral gives $(f_n-f_m)/\Delta_{nm}$, read as $f'(\xi_n)$ for $n=m$. The time integral gives $\hbar/(\hbar\eta-i\Delta_{nm})$ for the element $\delta\rho_{mn}$. Thus

$$\frac{\mathrm{Tr}\,\delta\rho\,J^x_s}{AF_{s'}}\to-\hbar\int_{\mathbf k}\sum_{n,m}\frac{f_n-f_m}{\Delta_{nm}}\;\frac{\bar\xi_{nm}^{\,s+s'}\,v^x_{nm}v^y_{mn}}{\hbar\eta-i\Delta_{nm}} .$$

Exchanging $x$ and $y$ conjugates $v^x_{nm}v^y_{mn}$. The Hall part therefore keeps

$$i\,\mathrm{Im}\,(v^x_{nm}v^y_{mn})=-\frac{i\,\Delta_{nm}^2\,\Omega_{nm}}{2\hbar^2}.$$

The terms $n=m$ have a real product and drop out. For the others $\Delta_{nm}\neq0$ by P1, and the limit $\eta\to0$ leaves

$$L^K_{ss'}=-\frac1{2\hbar}\int_{\mathbf k}\sum_{n\ne m}(f_n-f_m)\,\bar\xi_{nm}^{\,s+s'}\,\Omega_{nm}.$$

This depends on $s$ and $s'$ through $\ell=s+s'$, as do the magnetisation terms, so one index suffices from here on. Exchange $n$ and $m$ in the term with $f_m$, and use $\bar\xi_{nm}=\xi_n-\tfrac12\Delta_{nm}$:

$$L^K_\ell=-\frac1\hbar\int_{\mathbf k}\sum_{n\ne m}\Omega_{nm}\,f_n\left(\xi_n-\tfrac12\Delta_{nm}\right)^\ell,\qquad \ell=0,1,2.\tag{12}$$

## 7. The magnetisations in the bulk

Equations (6) and (9) contain traces of the form $\mathrm{Tr}\,g(K)\{y,v_x\}$, with a bare position operator. It is eliminated in three steps.

**Step 1: a resolvent identity.** In the finite sample define

$$D(z)=\mathrm{Tr}\,\big(G^2v_xGv_y-G^2v_yGv_x\big).$$

From $[G,y]=G[K,y]G$ follows $Gv_yG=(i/\hbar)[G,y]$, and likewise for $x$. By cyclicity,

$$D=\frac i\hbar\,\mathrm{Tr}\,v_x\big([G,y]\,G-G\,[G,y]\big)=\frac i\hbar\,\mathrm{Tr}\,v_x\big(2GyG-yG^2-G^2y\big).$$

The first term vanishes, because

$$\mathrm{Tr}\,y\,Gv_xG=\frac i\hbar\mathrm{Tr}\,y\,[G,x]=\frac i\hbar\mathrm{Tr}\,G\,[x,y]=0 .$$

With $dG/dz=-G^2$ the remainder is

$$D(z)=\frac i\hbar\,\frac d{dz}\,\mathrm{Tr}\,G\,\{y,v_x\}.$$

**Step 2: contour integration.** Multiply by an analytic $w(z)$ and integrate by parts around $\Gamma$:

$$\mathrm{Tr}\,w'(K)\{y,v_x\}=i\hbar\oint_\Gamma\frac{dz}{2\pi i}\,w(z)\,D(z).$$

The right side is built from resolvents and velocities, so (10) applies to it.

**Step 3: Bloch evaluation.** By (11),

$$\frac DA\to-\frac i{\hbar^2}\int_{\mathbf k}\sum_{n\ne m}\frac{\Omega_{nm}\,\Delta_{nm}^2}{(z-\xi_n)^2(z-\xi_m)} .$$

The residues at the double and the simple pole add up to

$$\oint_\Gamma\frac{dz}{2\pi i}\,\frac{w(z)}{(z-\xi_n)^2(z-\xi_m)}=\frac{w'(\xi_n)}{\Delta_{nm}}-\frac{w(\xi_n)-w(\xi_m)}{\Delta_{nm}^2}.$$

Since $\Omega_{nm}$ is antisymmetric, the terms in $w(\xi_n)$ and $w(\xi_m)$ contribute equally. Hence

$$\frac1A\mathrm{Tr}\,w'(K)\{y,v_x\}\to\frac1\hbar\int_{\mathbf k}\sum_{n\ne m}\Omega_{nm}\big[\Delta_{nm}\,w'(\xi_n)-2w(\xi_n)\big].\tag{13}$$

A constant added to $w$ has no effect, because $\sum_{n\neq m}\Omega_{nm}=0$.

Equation (6) needs $w'=f$, and (9) needs $w'=\xi f$. Choose the antiderivatives that vanish at $\xi\to+\infty$:

$$w_0(\xi)=-\int_\xi^\infty f(\zeta)\,d\zeta=-k_BT\ln\big(1+e^{-\xi/k_BT}\big),$$

$$w_1(\xi)=-\int_\xi^\infty\zeta f(\zeta)\,d\zeta=\xi\,w_0(\xi)+(k_BT)^2\,\mathrm{Li}_2\big(-e^{-\xi/k_BT}\big).$$

Here $\mathrm{Li}_2$ is the dilogarithm. Both functions are analytic in the strip of Section 5. Equations (6) and (13) give

$$M_N=\frac1\hbar\int_{\mathbf k}\sum_{n\ne m}\Omega_{nm}\Big[w_0(\xi_n)-\tfrac12\Delta_{nm}f_n\Big].\tag{14}$$

The last trace in (9) has no position operator and is evaluated directly. By (11),

$$\frac{i\hbar}4[v_x,v_y]_{nn}=\frac1{4\hbar}\sum_{m\ne n}\Omega_{nm}\Delta_{nm}^2 .$$

Together with (13) this gives

$$2M_Q=\frac1\hbar\int_{\mathbf k}\sum_{n\ne m}\Omega_{nm}\Big[2w_1(\xi_n)-\Delta_{nm}\,\xi_nf_n+\tfrac14\Delta_{nm}^2f_n\Big].\tag{15}$$

## 8. The transport coefficients

Add (14) to (12) with $\ell=1$. With indices suppressed, the factor multiplying $\Omega_{nm}/\hbar$ is

$$-f\left(\xi-\tfrac12\Delta\right)+w_0-\tfrac12\Delta f=-(\xi f-w_0).$$

Add (15) to (12) with $\ell=2$. The factor is

$$-f\left(\xi^2-\xi\Delta+\tfrac14\Delta^2\right)+2w_1-\Delta\,\xi f+\tfrac14\Delta^2f=-(\xi^2f-2w_1).$$

Every term in $\Delta_{nm}$ has cancelled, so the sum over $m$ produces $\Omega_n$. Integration by parts identifies $f$, $\xi f-w_0$ and $\xi^2f-2w_1$ as the cases $\ell=0,1,2$ of one integral, $\int_\xi^\infty\zeta^\ell(-f')\,d\zeta$. Therefore

$$L_\ell=-\frac1\hbar\int_{\mathbf k}\sum_n\Omega_n\int_{\xi_n}^\infty\zeta^\ell\,\big[-f'(\zeta)\big]\,d\zeta .\tag{16}$$

Define, with the step function $\Theta$,

$$\sigma_0(E)=-\frac{e^2}\hbar\int_{\mathbf k}\sum_n\Omega_n\,\Theta(E-E_n).$$

By (16) with $\ell=0$, this is the Hall conductivity at zero temperature and Fermi energy $E$. It is bounded, since the bands do not touch. Put $\zeta=E-\mu$ in (16), exchange the integrals and use (7). With $f=f(E-\mu)$,

$$\sigma_{xy}=\int dE\left(-\frac{\partial f}{\partial E}\right)\sigma_0(E),$$

$$\boxed{\;\alpha_{xy}=-\frac1{eT}\int dE\,(E-\mu)\left(-\frac{\partial f}{\partial E}\right)\sigma_0(E)\;}\tag{17}$$

$$\boxed{\;\kappa_{xy}=\frac1{e^2T}\int dE\,(E-\mu)^2\left(-\frac{\partial f}{\partial E}\right)\sigma_0(E)\;}\tag{18}$$

The equality $L_{01}=L_{10}$ gives $\Pi_{xy}=T\alpha_{xy}$. These results hold under P1–P5, for any $T>0$ and any $\mu$.

## 9. Low temperature

**Cancellation of the divergence.** As $T\to0$,

$$f\to\Theta(-\xi),\qquad w_0\to\xi\,\Theta(-\xi),\qquad w_1\to\tfrac12\xi^2\,\Theta(-\xi).$$

For occupied states the brackets in (14) and (15) become $\bar\xi_{nm}$ and $\bar\xi_{nm}^{\,2}$. Comparison with (12) gives

$$L^K_1\to-M_N(T=0),\qquad L_2^K\to-2M_Q(T=0).$$

If these magnetisations are nonzero, $\alpha^K_{xy}$ and $\kappa^K_{xy}$ diverge as $1/T$. The corrections in (8) have the opposite $1/T$ terms.

**Smooth $\sigma_0$.** The weight $-f'(\xi)$ is even and normalised, with second moment $\pi^2(k_BT)^2/3$. If $\sigma_0$ is smooth near $\mu$, its Taylor expansion in (17) and (18) gives, to leading order in $T$,

$$\alpha_{xy}=-\frac{\pi^2k_B^2T}{3e}\,\sigma_0'(\mu),\qquad \kappa_{xy}=\frac{\pi^2k_B^2T}{3e^2}\,\sigma_0(\mu).$$

These are the Mott relation and the Wiedemann–Franz law for the Hall parts.

**Chern gap.** Let $\mu$ lie in a gap. The Chern number of the bands below it is the integer

$$C=\frac1{2\pi}\sum_{n\ \rm occupied}\int_{\rm BZ}\Omega_n\,d^2k .$$

Throughout the gap $\sigma_0=-Ce^2/h$, with $h=2\pi\hbar$. Inserting this constant in (17) and (18) gives zero for $\alpha_{xy}$ and

$$\boxed{\;\kappa_{xy}=-C\,\kappa_0+\delta\kappa,\qquad \kappa_0=\frac{\pi^2k_B^2T}{3h}\;}\tag{19}$$

where $\delta\kappa$ is the contribution of $\sigma_0(E)-\sigma_0(\mu)$.

To bound the remainders, let $\lambda k_BT$ be the distance from $\mu$ to the nearest band edge, and let $S$ be the maximum of $|\sigma_0(E)-\sigma_0(\mu)|$. This difference vanishes for $|E-\mu|<\lambda k_BT$. Outside that interval use $-f'(\xi)\le e^{-|\xi|/k_BT}/k_BT$ and integrate over both sides:

$$|\delta\kappa|\le\frac{2Sk_B^2T}{e^2}\,(\lambda^2+2\lambda+2)\,e^{-\lambda},\qquad |\alpha_{xy}|\le\frac{2Sk_B}e\,(\lambda+1)\,e^{-\lambda}.\tag{20}$$

As $T\to0$, therefore, $\kappa_{xy}/\kappa_0\to-C$ and $\alpha_{xy}\to0$.

## 10. Illustration: the Haldane model

**Model.** Take a honeycomb lattice with bond length $a_0$ and sublattices A and B of equal on-site energy. The vectors from a B site to its A neighbours are $\mathbf e_l=a_0(0,1)$ and $a_0(\pm\sqrt3/2,-1/2)$. Three second-neighbour vectors are $\mathbf g_l=a_0(\sqrt3,0)$ and $a_0(-\sqrt3/2,\pm3/2)$.

The nearest-neighbour hopping is $t_1>0$. The second-neighbour hopping has magnitude $t_2>0$ and phase $\pm\pi/2$, opposite on the two sublattices. With Pauli matrices $\boldsymbol\tau$ in the basis (A, B), the signs are fixed by

$$H(\mathbf k)=\mathbf d\cdot\boldsymbol\tau,\qquad d_x+id_y=t_1\sum_le^{i\mathbf k\cdot\mathbf e_l},\qquad d_z=2t_2\sum_l\sin\mathbf k\cdot\mathbf g_l .$$

Put $p=\sqrt3k_xa_0/2$ and $q=3k_ya_0/2$. The rectangle $|p|\le\pi/2$, $|q|\le\pi$ is a reciprocal cell, and

$$d_x+id_y=t_1e^{-iq/3}\big(e^{iq}+2\cos p\big),\qquad d_z=4t_2\sin p\,(\cos p-\cos q).$$

The bands are $E_\pm=\pm\varepsilon$, with

$$\varepsilon^2=t_1^2\,(1+4\cos^2p+4\cos p\cos q)+d_z^2 .$$

**Gap.** With $c=\cos p\ge0$ and $\gamma=-\cos q$,

$$\varepsilon^2-t_1^2=16t_2^2(1-c^2)(c+\gamma)^2-4t_1^2\,c\,(\gamma-c).$$

For $\gamma\le c$ this is non-negative. For $\gamma>c$, the ratio $c(\gamma-c)/[(1-c^2)(c+\gamma)^2]$ peaks at $\gamma=\min(3c,1)$ and does not exceed $4/27$. So for $27t_2^2\ge t_1^2$ the band edges are $\pm t_1$, reached at $(p,q)=(0,\pi)$.

**Curvature.** For two bands, (11) gives

$$\Omega_-=-\Omega_+=\frac{\mathbf d\cdot(\partial_{k_x}\mathbf d\times\partial_{k_y}\mathbf d)}{2\varepsilon^3}.$$

Carrying out the derivatives,

$$\Omega_-\,d^2k=\frac{4t_1^2t_2}{3\varepsilon^3}\Big[2\sin^2p\,(\cos p-\cos q)^2+(\cos2p-\cos p\cos q)^2+3\sin^2p\,\sin^2q\Big]dp\,dq .$$

This is non-negative. Hence $\sigma_0$ lies between $-Ce^2/h$ and $0$, and $S=Ce^2/h$ in (20).

**Working formulas.** Write $[\![g]\!]=(2\pi)^{-1}\int_{\rm BZ}\Omega_-\,g\,d^2k$, so that $C=[\![1]\!]$. Here $\xi_\pm=\pm\varepsilon-\mu$, $\Delta_{+-}=2\varepsilon$ and $\bar\xi_{+-}=-\mu$. Equations (12), (14) and (15) become

$$hL^K_\ell=-(-\mu)^\ell\,[\![\,f_--f_+\,]\!],$$

$$hM_N=[\![\,w_0(\xi_-)-w_0(\xi_+)+\varepsilon\,(f_-+f_+)\,]\!],$$

$$2hM_Q=[\![\,2w_1(\xi_-)-2w_1(\xi_+)+2\varepsilon\,(\xi_-f_-+\xi_+f_+)+\varepsilon^2(f_--f_+)\,]\!].$$

For $\mu$ in the gap and $T\to0$, the Kubo terms behave as

$$\kappa^K_{xy}\simeq-\frac{C\mu^2}{hT},\qquad \alpha^K_{xy}\simeq-\frac{Ce\mu}{hT}.$$

**Numbers.** Assume the model parameters $t_1$ = 100 meV and $t_2$ = 20 meV, which satisfy the gap condition. The bond length drops out. Set $\mu$ = 40 meV, which lies 60 meV below the upper band.

The integrands are even in $p$ and in $q$. A midpoint rule with 16 × 16 points on a quarter of the cell gives $[\![1]\!]$ = 1.0000, so $C=1$. The model's thermal Hall coefficient, from (8), is:

| $T$ (K) | $\kappa^K_{xy}/\kappa_0$ | $2M_Q/(T\kappa_0)$ | $\kappa_{xy}/\kappa_0$ |
|---|---|---|---|
| 50 | -26.197 | 25.197 | -1.000 |
| 100 | -6.547 | 5.555 | -0.993 |
| 200 | -1.612 | 0.736 | -0.876 |
| 400 | -0.363 | -0.190 | -0.553 |

Its Nernst coefficient, in units of $\alpha_0=ek_B/h$ = 3.34 × 10⁻⁹ A/K, is:

| $T$ (K) | $\alpha^K_{xy}/\alpha_0$ | $-eM_N/(T\alpha_0)$ | $\alpha_{xy}/\alpha_0$ |
|---|---|---|---|
| 50 | -9.284 | 9.284 | −2.6 × 10⁻⁶ |
| 100 | -4.640 | 4.638 | −0.0027 |
| 200 | -2.285 | 2.211 | −0.074 |
| 400 | -1.028 | 0.767 | −0.26 |

At 50 K, $\lambda$ = 13.9, and (20) bounds $|\delta\kappa|/\kappa_0$ by 1.2 × 10⁻⁴ and $|\alpha_{xy}|/\alpha_0$ by 2.7 × 10⁻⁵. The computed values obey both bounds. At this temperature the Kubo term $\kappa^K_{xy}$ is 26.2 times the transport value. Adding $2M_Q/T$ leaves $\kappa_{xy}$ = −4.73 × 10⁻¹¹ W/K, which equals $-\pi^2k_B^2T/(3h)$ within the bound.